\subsection*{Conventions}

The comments concern an $n$-channel transistor with grounded source and body, gate voltage $V_g$ and drain voltage $V_{ds}>0$. Position $x$ runs from source to drain, the current $I$ is positive into the drain, and $\phi_t=kT/q$. The channel consists of a source pocket of length $L_p$, a middle part of length $L$, and a drain pocket of length $L_p$. Thus $L$ is the length between the pockets, and the whole channel measures $L+2L_p$.

\subsection*{Comment 1. Why barriers add like resistors}

\textbf{Problem 1.} In weak inversion the electron charge per area has magnitude
\begin{equation}
Q(x)=Q_m\,e^{-[b(x)+v(x)]/\phi_t},
\label{eq:charge}
\end{equation}
where $b$ is the barrier height in volts above the middle part, and $v$ is the electron quasi-Fermi potential, rising from $0$ at the source to $V_{ds}$ at the drain. The width $W$ and mobility $\mu$ are constant, and no carriers are generated or lost. Find $I$.

\textbf{Solution.} Drift and diffusion together give $I=\mu WQ\,dv/dx$. Insert \eqref{eq:charge} and move the barrier factor to the side of the current:
\begin{equation}
I\,e^{b(x)/\phi_t}\,dx=\mu W Q_m\,e^{-v/\phi_t}\,dv .
\end{equation}
Since $I$ does not depend on $x$, integration over the channel yields
\begin{equation}
I=\frac{\mu W\phi_t Q_m}{\Lambda}\left(1-e^{-V_{ds}/\phi_t}\right),
\qquad \Lambda=\int e^{b(x)/\phi_t}\,dx .
\label{eq:current}
\end{equation}
The barrier $b$ may depend on the terminal voltage $V_{ds}$, because $V_{ds}$ is fixed while $x$ and $v$ are integrated. Each slice adds its own weight to $\Lambda$, whatever its position. This is the meaning of ``in series'', and exchanging two equal pockets changes nothing. A difference between source and drain pocket must therefore enter through $b$ itself.

\subsection*{Comment 2. The pocket length in the formula is a weighted length}

\textbf{Problem 2.} At $V_{ds}=0$ both pockets have the same barrier profile. The drain voltage lowers the whole profile of the drain pocket by $\sigma V_{ds}$ and leaves the rest of the channel unchanged. Find $\Lambda$, and evaluate the pocket length that appears in it.

\textbf{Solution.} The middle part has $b=0$ and contributes $L$. The source pocket contributes
\begin{equation}
L_h=\int_{\text{pocket}}e^{b(x)/\phi_t}\,dx .
\label{eq:lh}
\end{equation}
In the drain pocket a uniform lowering leaves the integral as a common factor, so that its contribution is $L_h e^{-\sigma V_{ds}/\phi_t}$. Hence
\begin{equation}
\Lambda(V_{ds})=L+L_h\left(1+e^{-CV_{ds}}\right),\qquad C=\frac{\sigma}{\phi_t}.
\label{eq:lambda}
\end{equation}
For a rectangular barrier of height $B$, equation \eqref{eq:lh} gives $L_h=L_pe^{B/\phi_t}$. For a barrier that falls linearly from $B$ to zero across the pocket it gives
\begin{equation}
L_h=L_p\,\frac{\phi_t}{B}\left(e^{B/\phi_t}-1\right).
\end{equation}
The profile changes $L_h$, but not the form of \eqref{eq:lambda}.

The numbers below belong to a model transistor with rectangular barriers at 300 K. Its assumed parameters are $L_p=$ 50 nm, $B=$ 0.1 V and $\sigma=$ 0.05. They give $\phi_t=$ 25.9 mV, $C=$ 1.93 V$^{-1}$ and $L_h=$ 2.39 $\mu$m, which is 47.9 times the geometric pocket length. Inserting $L_p$ in place of $L_h$ would understate the pocket's weight by this factor.

The drain barrier is level with the middle part at $V_{ds}=B/\sigma=$ 2.00 V. There its contribution $L_he^{-CV_{ds}}$ equals $L_p$, the weight of a pocket without a barrier. The limit $V_{ds}\to\infty$ used below extends the linear lowering beyond this voltage.

\subsection*{Comment 3. Weights add, but voltages do not divide in their ratio}

\textbf{Problem 3.} Find how the quasi-Fermi potential is distributed, and apply the result to $L=$ 10 $\mu$m and $V_{ds}=$ 1 V.

\textbf{Solution.} Let $s$ be the fraction of $\Lambda$ accumulated between the source and a point in the channel. Integration up to that point instead of up to the drain gives
\begin{equation}
1-e^{-v/\phi_t}=s\left(1-e^{-V_{ds}/\phi_t}\right),
\end{equation}
and therefore
\begin{equation}
v=-\phi_t\ln\left[1-s\left(1-e^{-V_{ds}/\phi_t}\right)\right].
\label{eq:v}
\end{equation}
The quantity that divides in proportion to the weights is $e^{-v/\phi_t}$, not $v$. At the inner edge of the source pocket $s=L_h/\Lambda$, and \eqref{eq:v} gives $v=$ 5.38 mV. At the inner edge of the drain pocket $s=(L_h+L)/\Lambda$, and $v=$ 93.2 mV. The drain pocket thus takes the remaining 0.907 V, although it holds a fraction of 0.0272 of the total weight. A large voltage across a pocket does not imply a large share in limiting the current.

\subsection*{Comment 4. What is held fixed when a threshold is read}

\textbf{Problem 4.} Relate $Q_m$ to $V_g$. Then define a threshold that remains finite as $V_{ds}\to0$, and find how the pockets shift it.

\textbf{Solution.} Let the depletion width $W_d$ be constant over the gate range considered and equal in all three parts. The mobile charge is neglected in the charge balance. A change $d\psi$ of surface potential then obeys
\begin{equation}
C_{ox}(dV_g-d\psi)=\frac{\varepsilon_r\varepsilon_0}{W_d}\,d\psi ,
\end{equation}
so that
\begin{equation}
\frac{d\psi}{dV_g}=\frac1m,\qquad m=1+\frac{\varepsilon_r\varepsilon_0}{W_dC_{ox}} .
\label{eq:m}
\end{equation}
Because $m$ is common to all parts, the barriers do not change with $V_g$, and neither does $L_h$. With $Q_m\propto e^{\psi/\phi_t}$ it follows that $Q_m=Q_0e^{V_g/(m\phi_t)}$.

The threshold $V_t$ is defined as the gate voltage at which
\begin{equation}
\frac{I}{1-e^{-V_{ds}/\phi_t}}=I_c
\label{eq:criterion}
\end{equation}
with a fixed $I_c$. Let $V_{t0}$ be the threshold of a channel of length $L$ without pockets, read with the same $I_c$. Equation \eqref{eq:current} then requires $e^{V_t/(m\phi_t)}/\Lambda=e^{V_{t0}/(m\phi_t)}/L$, and
\begin{equation}
V_t=V_{t0}+m\phi_t\ln\left[1+\frac{L_h}{L}\left(1+e^{-CV_{ds}}\right)\right].
\label{eq:vt}
\end{equation}
If $I_c$ is chosen proportional to $W/L$, then $V_{t0}$ does not depend on $L$. Any other choice of $I_c$ shifts $V_t$ and $V_{t0}$ equally and leaves their difference unchanged.

For silicon the compiled static dielectric constant is $\varepsilon_r=$ 11.7 (Ioffe Institute, 300 K). With the assumed values $W_d=$ 100 nm and $C_{ox}=$ 0.005 F/m$^2$, equation \eqref{eq:m} gives $m=$ 1.21 for the model transistor.

\subsection*{Comment 5. A bounded shift with a long tail}

\textbf{Problem 5.} Find the total drop $D$ of $V_t$ between $V_{ds}=0$ and $V_{ds}\to\infty$, its upper bound, and its decay with $L$.

\textbf{Solution.} The exponential in \eqref{eq:vt} falls from 1 to 0, so
\begin{equation}
D=m\phi_t\ln\frac{L+2L_h}{L+L_h}
=m\phi_t\ln\left(1+\frac{L_h}{L+L_h}\right).
\label{eq:drop}
\end{equation}
The fraction $L_h/(L+L_h)$ is smaller than 1 for every $L>0$. Hence $D<m\phi_t\ln2$, and this bound is approached as $L_h/L\to\infty$. It has a simple meaning: when the two pockets dominate $\Lambda$, removal of one of them halves $\Lambda$ and doubles the current.

In the opposite limit $L\gg L_h$, expansion of the logarithm gives
\begin{equation}
D\simeq m\phi_t\,\frac{L_h}{L},\qquad \lim_{L\to\infty}LD=m\phi_tL_h .
\end{equation}
A shift proportional to $e^{-L/\ell}$ with any fixed $\ell>0$ obeys $Le^{-L/\ell}\to0$. The pocket shift therefore outlasts every such exponential as the channel is lengthened.

For the model transistor with $L=$ 10 $\mu$m, $D=$ 5.51 mV, while the bound is 21.6 mV. Doubling $L$ leaves $D=$ 3.17 mV, more than half of the first value, because $L_h$ stands beside $L$ in the denominator. If the bias stops where the drain barrier is level with the middle part, the drop from $V_{ds}=0$ is 5.38 mV.

\subsection*{Comment 6. A false contribution at low drain voltage}

\textbf{Problem 6.} Suppose that the threshold is read at $I=I_c$, without the denominator in \eqref{eq:criterion}. Find the apparent drop between $V_{ds}=$ 0.05 V and 1 V for $L=$ 10 $\mu$m.

\textbf{Solution.} The reading $V_t'$ satisfies
\begin{equation}
V_t'=V_t-m\phi_t\ln\left(1-e^{-V_{ds}/\phi_t}\right).
\end{equation}
For a low voltage $V_a$ and a high voltage $V_b$, the apparent drop is
\begin{equation}
V_t'(V_a)-V_t'(V_b)=m\phi_t\ln\frac{\Lambda(V_a)}{\Lambda(V_b)}
+m\phi_t\ln\frac{1-e^{-V_b/\phi_t}}{1-e^{-V_a/\phi_t}} .
\end{equation}
The first term is due to the pocket and equals 4.18 mV. The second would be present in a channel without pockets and equals 4.87 mV. Here the second term is the larger one, so a reading without the denominator would more than double the inferred pocket effect.

\subsection*{Comment 7. From threshold shift to output resistance}

\textbf{Problem 7.} Find the output conductance $g_{ds}=\partial I/\partial V_{ds}$ at fixed $V_g$, and the voltage $V_A=I/g_{ds}$ for $V_{ds}\gg\phi_t$.

\textbf{Solution.} The logarithmic derivative of \eqref{eq:current}, with $\Lambda$ from \eqref{eq:lambda}, is
\begin{equation}
\frac{g_{ds}}{I}=\frac{1}{\phi_t\left(e^{V_{ds}/\phi_t}-1\right)}
+\frac{C L_he^{-CV_{ds}}}{L+L_h(1+e^{-CV_{ds}})} .
\label{eq:gds}
\end{equation}
The second term is also $-(g_m/I)\,\partial V_t/\partial V_{ds}$ with $g_m=I/(m\phi_t)$. The threshold shift carries a factor $m$ and the transconductance a factor $1/m$, so that $m$ cancels from $g_{ds}/I$.

When the first term is dropped,
\begin{equation}
V_A=\frac1C\left[1+\left(1+\frac{L}{L_h}\right)e^{CV_{ds}}\right],
\qquad r_{out}=\frac{V_A}{I}.
\label{eq:va}
\end{equation}
At fixed current the output resistance grows linearly with $L$, but not in proportion to $L$, since the bracket does not vanish at $L=0$.

The bound on $D$ does not bound the slope. At $V_{ds}=0$ the pocket term of \eqref{eq:gds} is $CL_h/(L+2L_h)$, which grows with $C$. Its integral over all drain voltages is $\ln[(L+2L_h)/(L+L_h)]=D/(m\phi_t)$ for every $C>0$. A larger $C$ concentrates the same total change at lower drain voltage.

\subsection*{Comment 8. The long-channel current mirror}

\textbf{Problem 8.} Two identical model transistors with $L=$ 10 $\mu$m share gate and source potentials and are wide enough to stay in weak inversion. The input transistor has its drain tied to its gate at $V_1=$ 0.3 V and carries $I_1=$ 100 nA. The output drain is at $V_2=$ 1 V. Find the output current and resistance, and the length $L$ that reduces the relative current error to 0.01.

\textbf{Solution.} Both transistors have the same $Q_m$. Equation \eqref{eq:current} therefore gives
\begin{equation}
\frac{I_2}{I_1}=\frac{\Lambda(V_1)}{\Lambda(V_2)}\,
\frac{1-e^{-V_2/\phi_t}}{1-e^{-V_1/\phi_t}} .
\label{eq:ratio}
\end{equation}
At these voltages the last fraction differs from 1 by less than $10^{-4}$. The output current is $I_2=$ 108 nA, an excess of 7.80\%. It corresponds to a threshold difference of 2.34 mV between the two transistors.

Equation \eqref{eq:va} at $V_{ds}=V_2$ gives $V_A=$ 19.0 V, and
\begin{equation}
r_{out}=\frac{V_A}{I_2},
\end{equation}
which is 177 M$\Omega$. Doubling $L$ raises $V_A$ to 34.0 V, less than twice its former value.

For the length, write $u_i=e^{-CV_i}$, let $\epsilon$ be the permitted relative error, and set the last fraction in \eqref{eq:ratio} to 1. The condition $\Lambda(V_1)/\Lambda(V_2)=1+\epsilon$ has the solution
\begin{equation}
L=L_h\left[\frac{u_1-u_2}{\epsilon}-1-u_2\right].
\end{equation}
This gives $L=$ 96.6 $\mu$m for the model transistor. The required length is proportional to $L_h$, and for small $\epsilon$ it grows as $1/\epsilon$: the $1/L$ tail of the threshold shift sets the length of the mirror.